# Crossover Twist for Domain Formation in a Relaxed Bilayer: test program

```python
"""Crossover twist for domain formation in a twisted bilayer.

Result under test: theta* = C sqrt(V1/mu), C = (sqrt(3)/2)/(3/pi - 1/sqrt(3)),
the twist at which the stacking gain of complete AB/BA domains equals the
energy of the straight shear walls that separate them.
  V(b) = 2 V1 sum_j cos(G_j.b)  stacking energy per area at layer offset b
  lam, mu   Lame coefficients of each layer;  a  lattice constant
  u         relative displacement, shared as +u/2 and -u/2 by the layers
  x         scaled twist theta sqrt(mu/V1)
Scaled work uses a = 1, energies per area in V1, and lengths across a single
wall in a sqrt(mu/V1).  The two-dimensional minimization does not use the
wall formula, so its small-twist energy is an independent check.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize, brentq

# Model parameters
a_nm = 0.25
mu = 1000.0       # eV/nm^2
lam = 300.0       # eV/nm^2
V1 = 0.04         # eV/nm^2
lam_ratio = lam / mu
angle_unit = np.sqrt(V1 / mu)

G = 2 * np.pi * np.array([[1, -1 / np.sqrt(3)], [0, 2 / np.sqrt(3)]])
G = np.vstack([G, -G.sum(axis=0)])
Q = np.column_stack([G[:, 1], -G[:, 0]])    # moire wavevectors / twist
b_AB = np.array([0.5, np.sqrt(3) / 6])


def stacking(b):
    """Stacking energy in V1 for offsets b of shape (..., 2)."""
    return 2 * np.cos(b @ G.T).sum(axis=-1)


def stacking_gradient(b):
    return -2 * np.sin(b @ G.T) @ G


# Stacking landscape
V_AA = stacking(np.zeros(2))
V_AB = stacking(b_AB)
V_BA = stacking(2 * b_AB)
V_SP = stacking(1.5 * b_AB)
assert np.allclose([V_AA, V_AB, V_BA, V_SP], [6, -3, -3, -2])

# Closed forms under test
tension_formula = 3 / np.pi - 1 / np.sqrt(3)
width_formula = 1 / (2 * np.sqrt(3))
C_formula = (np.sqrt(3) / 2) / tension_formula

# Wall tension by quadrature of the stacking energy itself
path_dir = b_AB / np.linalg.norm(b_AB)
path_length = np.linalg.norm(b_AB)
tension_quad = quad(
    lambda t: np.sqrt(max(stacking(b_AB + t * path_dir) + 3, 0.0)),
    0, path_length)[0]
assert abs(tension_quad - tension_formula) < 1e-7

# Single wall by direct minimization, both displacement components free
n_int = 161
z = np.linspace(-0.8, 0.8, n_int + 1)
h = z[1] - z[0]
normal_dir = np.array([-path_dir[1], path_dir[0]])
frame = np.array([path_dir, normal_dir])    # rows: along wall, across wall
stiffness = np.array([0.25, 0.25 * (lam_ratio + 2)])
start = np.zeros((n_int + 1, 2))
start[:, 0] = path_length * (1.5 + 0.5 * np.tanh(8 * z))
start[:, 1] = 0.03 * np.exp(-(z / 0.15) ** 2)   # pushed off the saddle path
start[0] = [path_length, 0]
start[-1] = [2 * path_length, 0]


def wall_energy(flat):
    c = start.copy()
    c[1:-1] = flat.reshape(-1, 2)
    slope = np.diff(c, axis=0) / h
    b = c @ frame
    elastic = h * (stiffness * slope ** 2).sum()
    potential = h * (stacking(b) + 3).sum()
    grad = h * stacking_gradient(b) @ frame.T
    flux = 2 * stiffness * slope
    grad[:-1] -= flux
    grad[1:] += flux
    return elastic + potential, grad[1:-1].ravel(), elastic, slope, c


wall = minimize(lambda f: wall_energy(f)[:2], start[1:-1].ravel(), jac=True,
                method="L-BFGS-B",
                options=dict(maxiter=5000, maxfun=8000, ftol=1e-14, gtol=1e-8))
tension_wall, _, elastic_wall, slope_wall, c_wall = wall_energy(wall.x)
width_wall = path_length / slope_wall[:, 0].max()
# tolerances cover the second-order error of the finite wall grid
assert abs(tension_wall / tension_formula - 1) < 0.01
assert abs(width_wall / width_formula - 1) < 0.01
assert abs(elastic_wall / tension_wall - 0.5) < 0.01
assert np.abs(c_wall[:, 1]).max() < 1e-3


class Moire:
    """Periodic relaxation on an n by n grid of one moire cell (n odd)."""

    def __init__(self, n):
        self.n = n
        m = np.fft.fftfreq(n, 1 / n)
        m1, m2 = np.meshgrid(m, m, indexing="ij")
        self.q = np.array([m1 * Q[0, i] + m2 * Q[1, i] for i in range(2)])
        self.q2 = (self.q ** 2).sum(axis=0)
        self.phase = self.rigid_phase(n)

    @staticmethod
    def rigid_phase(n):
        s = 2 * np.pi * np.arange(n) / n
        p1, p2 = np.meshgrid(s, s, indexing="ij")
        return np.array([p1, p2, -p1 - p2])

    def parts(self, u, x, ratio):
        """Mean stacking energy, mean elastic energy, energy gradient."""
        ph = self.phase + np.einsum("ji,iab->jab", G, u)
        v = 2 * np.cos(ph).sum(axis=0)
        force = -2 * np.einsum("ji,jab->iab", G, np.sin(ph))
        uk = np.fft.fft2(u)
        div = (self.q * uk).sum(axis=0)
        ku = np.fft.ifft2(0.5 * x ** 2 * (
            self.q2 * uk + (1 + ratio) * self.q * div)).real
        elastic = 0.5 * (u * ku).sum(axis=0).mean()
        return v.mean(), elastic, force + ku

    def relax(self, x, ratio=lam_ratio, u_start=None):
        scale = np.sqrt(0.5 * x ** 2 * self.q2 + 80.0)
        inverse = 1 / scale
        inverse[0, 0] = 0.0     # mean displacement only shifts the pattern
        shape = (2, self.n, self.n)

        def smooth(f):
            return np.fft.ifft2(inverse * np.fft.fft2(f)).real

        def objective(flat):
            u = smooth(flat.reshape(shape))
            v, e, g = self.parts(u, x, ratio)
            return (v + e) * self.n ** 2, smooth(g).ravel()

        if u_start is None:
            w0 = np.zeros(shape)
        else:
            w0 = np.fft.ifft2(scale * np.fft.fft2(u_start)).real
        res = minimize(objective, w0.ravel(), jac=True, method="L-BFGS-B",
                       options=dict(maxiter=1500, maxfun=2500,
                                    ftol=1e-14, gtol=1e-6))
        assert np.abs(res.jac).max() < 1e-3
        u = smooth(res.x.reshape(shape))
        v, e, _ = self.parts(u, x, ratio)
        return u, v, e

    def twist_at_AB(self, u):
        """Local twist at the AB centre divided by the imposed twist."""
        uk = np.fft.fft2(u)
        curl = np.fft.ifft2(1j * (self.q[0] * uk[1] - self.q[1] * uk[0])).real
        return 1 + 0.5 * curl[self.n // 3, self.n // 3]

    def domain_area(self, u):
        """Area fraction with stacking energy below the saddle value.

        This includes the interior of straight walls, so it tracks the
        shrinking of the AA regions, not the area of AB/BA stacking.
        """
        fine = 5 * self.n
        pad = (fine - self.n) // 2
        uk = np.fft.fftshift(np.fft.fft2(u), axes=(1, 2))
        uk = np.pad(uk, ((0, 0), (pad, pad), (pad, pad)))
        uf = np.fft.ifft2(np.fft.ifftshift(uk, axes=(1, 2))).real * 25
        ph = self.rigid_phase(fine) + np.einsum("ji,iab->jab", G, uf)
        return (2 * np.cos(ph).sum(axis=0) < V_SP).mean()


coarse = Moire(45)
dense = Moire(75)

# Rigid cell: zero mean energy, one quarter of the area below saddle energy
u_zero = np.zeros((2, 75, 75))
rigid_mean = dense.parts(u_zero, 1.0, lam_ratio)[0]
rigid_area = dense.domain_area(u_zero)
assert abs(rigid_mean) < 1e-12
assert abs(rigid_area - 0.25) < 0.01

# Large twist: linear response, corrections are of relative order kappa
x_large = 20.0
kappa = 4 / x_large ** 2
u_l, v_l, e_l = coarse.relax(x_large)
assert abs((v_l + e_l) / (-6 / x_large ** 2) - 1) < 0.03
assert abs(-v_l / e_l - 2) < 0.06
assert abs((1 - coarse.twist_at_AB(u_l)) / (0.75 * kappa) - 1) < 0.03

# Small twist: E = -3 + c x + n x^2 from two angles
x_a, x_b = 0.35, 0.45
E_a = sum(dense.relax(x_a)[1:])
E_b = sum(dense.relax(x_b)[1:])
r_a, r_b = (E_a + 3) / x_a, (E_b + 3) / x_b
junction = (r_b - r_a) / (x_b - x_a)
wall_coeff = r_a - junction * x_a
C_numeric = 3 / wall_coeff
assert abs(C_numeric / C_formula - 1) < 0.01

# Relaxed states around the crossover
rows = []
states = {}
for factor in (4, 2, 1, 0.5, 0.25):
    x = factor * C_formula
    u, v, e = dense.relax(x)
    states[factor] = (u, v + e)
    rows.append((factor, np.degrees(x * angle_unit), -v, e, v + e,
                 -3 + 3 * factor, dense.twist_at_AB(u), dense.domain_area(u)))
    assert -v > e > 0
x_q = 0.25 * C_formula
E_predicted = -3 + wall_coeff * x_q + junction * x_q ** 2
assert abs(E_predicted - states[0.25][1]) < 5e-3

# Same state from a rigid and from a domain-like start; weak role of lam
E_star = states[1][1]
_, v_d, e_d = dense.relax(C_formula, u_start=states[0.25][0])
start_difference = abs(v_d + e_d - E_star)
assert start_difference < 1e-6
_, v_s, e_s = dense.relax(C_formula, ratio=3.0)
lam_difference = abs(v_s + e_s - E_star)
assert lam_difference < 1e-3

# Twist at which half of the cell lies below the saddle energy; the pixel
# count on this coarse grid leaves the second decimal in degrees uncertain
x_half = brentq(lambda x: coarse.domain_area(coarse.relax(x)[0]) - 0.5,
                0.6, 8.0, xtol=2e-3)

# Worked example in physical units
theta_star = C_formula * angle_unit
L_star = a_nm / theta_star
gamma = tension_formula * a_nm * np.sqrt(mu * V1)
width = width_formula * a_nm / angle_unit
cell_area = np.sqrt(3) / 2 * L_star ** 2

print(f"lattice constant a = {a_nm:.2f} nm")
print(f"shear modulus mu = {mu:.0f} eV/nm^2")
print(f"Lame coefficient lam = {lam:.0f} eV/nm^2")
print(f"stacking amplitude V1 = {V1:.3f} eV/nm^2")
print(f"AA minus AB stacking energy = {(V_AA - V_AB) * V1:.3f} eV/nm^2")
print(f"saddle minus AB stacking energy = {(V_SP - V_AB) * V1:.3f} eV/nm^2")
print(f"sqrt(V1/mu) = {angle_unit:.6f} rad")
print(f"scaled wall tension, formula = {tension_formula:.5f} (no unit)")
print(f"scaled wall tension, minimized wall = {tension_wall:.5f} (no unit)")
print(f"scaled wall width, formula = {width_formula:.5f} (no unit)")
print(f"scaled wall width, minimized wall = {width_wall:.5f} (no unit)")
print(f"elastic share of wall energy = {elastic_wall / tension_wall:.4f}")
print(f"wall tension gamma = {gamma:.4f} eV/nm")
print(f"wall width w = {width:.2f} nm")
print(f"prefactor C, formula = {C_formula:.4f} (no unit)")
print(f"prefactor C, from 2D energies = {C_numeric:.4f} (no unit)")
print(f"crossover twist theta* = {theta_star:.5f} rad")
print(f"crossover twist theta* = {np.degrees(theta_star):.3f} degree")
print(f"moire period L* = {L_star:.2f} nm")
print(f"L*/w = {L_star / width:.3f} (no unit)")
print(f"moire cell area at theta* = {cell_area:.1f} nm^2")
print(f"domain stacking gain per cell = {3 * V1 * cell_area:.2f} eV")
print(f"wall energy per cell = {3 * gamma * L_star:.2f} eV")
print(f"kappa at theta* = {4 / C_formula ** 2:.4f} (no unit)")
print(f"wall coefficient c, formula = {3 / C_formula:.4f} (V1)")
print(f"wall coefficient c, 2D energies = {wall_coeff:.4f} (V1)")
print(f"junction coefficient n, 2D energies = {junction:.4f} (V1)")
print(f"linear test: x = {x_large:.0f}, kappa = {kappa:.4f} (no unit)")
print(f"linear test: net energy, 2D = {v_l + e_l:.6f} V1")
print(f"linear test: net energy, formula = {-6 / x_large ** 2:.6f} V1")
print(f"linear test: gain/cost = {-v_l / e_l:.4f} (no unit)")
print(f"rigid area fraction below saddle energy = {rigid_area:.3f}")
print("Relaxed states; gain, cost, net, walls-only energy in V1:")
print("th/th*  degree   gain    cost     net   walls  AB-twist/th  area")
for r in rows:
    print(f"{r[0]:5.2f} {r[1]:7.3f} {r[2]:7.4f} {r[3]:7.4f} {r[4]:8.4f}"
          f" {r[5]:7.3f} {r[6]:9.4f} {r[7]:9.3f}")
print(f"net energy at theta*/4, c and n expansion = {E_predicted:.4f} V1")
print(f"energy difference between two starts = {start_difference:.1e} V1")
print(f"energy change at theta* for lam = 3 mu = {lam_difference:.1e} V1")
print(f"coarse-grid twist with half the cell below saddle energy = "
      f"{np.degrees(x_half * angle_unit):.2f} degree")
print("all assertions hold")
```

Printed output:

```
lattice constant a = 0.25 nm
shear modulus mu = 1000 eV/nm^2
Lame coefficient lam = 300 eV/nm^2
stacking amplitude V1 = 0.040 eV/nm^2
AA minus AB stacking energy = 0.360 eV/nm^2
saddle minus AB stacking energy = 0.040 eV/nm^2
sqrt(V1/mu) = 0.006325 rad
scaled wall tension, formula = 0.37758 (no unit)
scaled wall tension, minimized wall = 0.37752 (no unit)
scaled wall width, formula = 0.28868 (no unit)
scaled wall width, minimized wall = 0.28855 (no unit)
elastic share of wall energy = 0.5002
wall tension gamma = 0.5970 eV/nm
wall width w = 11.41 nm
prefactor C, formula = 2.2936 (no unit)
prefactor C, from 2D energies = 2.2936 (no unit)
crossover twist theta* = 0.01451 rad
crossover twist theta* = 0.831 degree
moire period L* = 17.23 nm
L*/w = 1.510 (no unit)
moire cell area at theta* = 257.2 nm^2
domain stacking gain per cell = 30.87 eV
wall energy per cell = 30.87 eV
kappa at theta* = 0.7604 (no unit)
wall coefficient c, formula = 1.3080 (V1)
wall coefficient c, 2D energies = 1.3080 (V1)
junction coefficient n, 2D energies = -0.1473 (V1)
linear test: x = 20, kappa = 0.0100 (no unit)
linear test: net energy, 2D = -0.014962 V1
linear test: net energy, formula = -0.015000 V1
linear test: gain/cost = 2.0026 (no unit)
rigid area fraction below saddle energy = 0.250
Relaxed states; gain, cost, net, walls-only energy in V1:
th/th*  degree   gain    cost     net   walls  AB-twist/th  area
 4.00   3.325  0.1398  0.0694  -0.0704   9.000    0.9652     0.265
 2.00   1.662  0.5198  0.2508  -0.2690   3.000    0.8715     0.312
 1.00   0.831  1.4384  0.5851  -0.8533   0.000    0.6268     0.508
 0.50   0.416  2.2453  0.5501  -1.6952  -1.500    0.2752     0.824
 0.25   0.208  2.6250  0.3266  -2.2984  -2.250    0.0275     0.952
net energy at theta*/4, c and n expansion = -2.2984 V1
energy difference between two starts = 4.4e-16 V1
energy change at theta* for lam = 3 mu = 2.7e-06 V1
coarse-grid twist with half the cell below saddle energy = 0.84 degree
all assertions hold
```
